**Lorenz ratio with elastic and phonon scattering**

The program compares L = κ_e/(σT) with L0 = (π²/3)(k_B/e)² for electrons scattered by elastic defects and by Debye phonons in equilibrium. The closed formula is L/L0 ≈ (g + r)/(g + rF), where g is the elastic rate, r the phonon charge-relaxation rate and F the ratio of phonon heat relaxation to charge relaxation. A grid solution of the linearized Boltzmann equation supplies the independent comparison. The assertions cover the trial-function rates, the bounds on each resistivity, the low- and high-temperature limits, elastic small-angle scattering, and momentum balance between electrons and phonons. For rough gold-like inputs without umklapp, the grid ratio falls to 0.15 near 20 K in a clean crystal and to 0.83 near 46 K in a narrow line. These values belong to the model and not to real gold, which at a similar residual resistivity conducts heat several times better near 20 K than the model crystal. The closed formula is least accurate for heat in the pure metal at low temperature, where the grid relaxation time is up to 1.51 times the trial value. The output also shows the effect of wide-angle collisions and gives rough estimates of lattice heat, phonon drag and electron-electron scattering. The lattice and drag estimates use a phonon path growing as 1/T, a high-temperature law that is unreliable at 20 and 40 K, and the lattice heat leaves out phonon damping by electrons. At those temperatures they show that both effects can matter, but do not fix the total ratio or the strength of drag. The electron-electron rate is an order of magnitude only.

## Check in Python

```python
# RESULT UNDER TEST: the Lorenz ratio L = kappa_e/(sigma T) equals
# L0 = (pi^2/3)(kB/e)^2 for elastic scattering, but for electrons scattered by
# Debye phonons (normal processes, phonons in equilibrium)
#   L/L0 ~ (g + r)/(g + r F),  F = 1 + 3/(2 pi^2 a t^2) - J7/(2 pi^2 J5),
# g: elastic rate, r: phonon charge-relaxation rate, t = T/Debye temperature,
# a = qD^2/(2 kF^2), J_n = integral_0^{1/t} z^n/(4 sinh^2(z/2)) dz.
# The independent road is a grid solution of the linearized Boltzmann equation.
# Dimensionless rates are in units of lambda*kB*Theta/hbar (lambda: coupling).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar

kB, hbar, e, me = sc.k, sc.hbar, sc.e, sc.m_e
PI = np.pi
L0 = PI**2 / 3 * (kB / e)**2

# ---- rough typical inputs for a gold-like metal, and chosen sample sizes ----
theta = 170.0            # Debye temperature, K
density = 5.9e28         # atoms (and conduction electrons) per m^3
rho300 = 2.2e-8          # phonon resistivity at 300 K, ohm m
path_crystal = 10e-6     # elastic mean free path, clean crystal, m
path_line = 50e-9        # elastic mean free path, narrow line, m
width = 50e-9            # line width, m
phonon_path300 = 2e-9    # rough lattice phonon path at 300 K, m

kF = (3 * PI**2 * density)**(1 / 3)
qD = (6 * PI**2 * density)**(1 / 3)
vF = hbar * kF / me
EF = (hbar * kF)**2 / (2 * me)
a = qD**2 / (2 * kF**2)
sound = kB * theta / (hbar * qD)


def J(n, t):
    return quad(lambda z: z**n / (4 * np.sinh(z / 2)**2), 0, 1 / t,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def trial_rates(t, wide=False):
    """Closed formulas: charge rate and heat rate from one trial function."""
    if wide:
        r = 4 * PI * t**3 * J(3, t)
        return r, r * (1 + J(5, t) / (PI**2 * J(3, t)))
    r = 4 * PI * a * t**5 * J(5, t)
    F = 1 + 3 / (2 * PI**2 * a * t**2) - J(7, t) / (2 * PI**2 * J(5, t))
    return r, r * F


def boltzmann(t, elastic=0.0, wide=False, X=24.0, step=0.06, least=12):
    """Grid solution. Returns charge time, heat time and the two
    expectation values of the collision operator in the trial functions."""
    ymax = 1 / t
    m = 2 * int(np.ceil(max(least, ymax / step) / 2))
    h = ymax / m
    n = int(np.ceil(X / h))
    x = h * np.arange(-n, n + 1)
    y = h * np.arange(m + 1)
    w = np.ones(m + 1)
    w[1:-1:2] = 4
    w[2:-1:2] = 2
    w *= h / 3                                   # Simpson weights in |y|
    kern = np.zeros(m + 1)
    kern[1:] = w[1:] * 2 * PI * t * (t * y[1:])**2 / (2 * np.sinh(y[1:] / 2))
    c = np.cosh(x / 2)
    out = c * ((1 / np.cosh((x[:, None] + y) / 2)
                + 1 / np.cosh((x[:, None] - y) / 2)) @ kern)
    cosine = np.zeros(m + 1) if wide else 1 - a * (t * y)**2
    column = np.zeros(len(x))
    k = min(m + 1, len(x))
    column[:k] = (kern * cosine)[:k]
    op = -toeplitz(column)
    op[np.diag_indices(len(x))] += out + elastic
    s = 1 / (2 * c)
    src = np.column_stack([s, x * s])
    psi = np.linalg.solve(op, src)
    norm = 3 / PI**2
    return (h * s @ psi[:, 0], norm * h * (x * s) @ psi[:, 1],
            h * s @ op @ s, norm * h * (x * s) @ op @ (x * s))


# ---- tests of the closed formulas against the collision operator ----
worst_bound = 0.0
for t in (1 / 60, 0.1, 0.3, 1.5):
    for wide in (False, True):
        tc, th, rc, rh = boltzmann(t, wide=wide)
        fc, fh = trial_rates(t, wide)
        assert abs(rc / fc - 1) < 2e-4 and abs(rh / fh - 1) < 2e-4
        assert tc * fc > 1 - 2e-4 and th * fh > 1 - 2e-4   # resistivity bounds
        if not wide:
            worst_bound = max(worst_bound, th * fh)
coarse = boltzmann(0.1)
fine = boltzmann(0.1, X=28.0, step=0.04)
assert max(abs(coarse[i] / fine[i] - 1) for i in (0, 1)) < 1e-3

# ---- limits of the pure metal ----
pure = {}
for wide in (False, True):
    for t in (1 / 40, 1 / 60):
        b = boltzmann(t, wide=wide)
        pure[wide, t] = b[1] / b[0]
power = np.log(pure[False, 1 / 40] / pure[False, 1 / 60]) / np.log(1.5)
assert abs(power - 2) < 0.05
assert abs(pure[True, 1 / 40] / pure[True, 1 / 60] - 1) < 0.01
assert 0.1 < pure[True, 1 / 60] < 0.9
low_coeff = pure[False, 1 / 60] * 60**2
low_trial = PI**2 / 3 * (qD / kF)**2
b = boltzmann(4.0, X=18.0)
high_defect = 1 - b[1] / b[0]
high_law = (3 / (2 * PI**2 * a) - 1 / (3 * PI**2)) / 16
assert abs(high_defect / high_law - 1) < 0.1


# ---- elastic small-angle control: screened Coulomb centres, full energies ----
def elastic_control(T, screen=0.1):
    tau_T = kB * T / EF
    x = np.arange(-30, 30.01, 0.25)
    sig = []
    for eps in 1 + tau_T * x:
        loss = quad(lambda u: u / (2 * eps * u + screen**2)**2, 0, 2,
                    points=[0.01, 0.1])[0]
        sig.append(eps / loss)
    weight = np.array(sig) / (4 * np.cosh(x / 2)**2)
    K = [np.sum(weight * x**n) for n in range(3)]
    ratio = (K[2] / K[0] - (K[1] / K[0])**2) / (PI**2 / 3)

    def p(angle):
        return np.sin(angle) / (2 * (1 - np.cos(angle)) + screen**2)**2
    mean = (quad(lambda q: q * p(q), 0, PI, points=[0.1, 0.5])[0]
            / quad(p, 0, PI, points=[0.1, 0.5])[0])
    return ratio, np.degrees(mean)


elastic_L, elastic_angle = elastic_control(300.0)
assert abs(elastic_L - 1) < 5e-3 and elastic_angle < 20

# ---- calibrate the coupling to the 300 K resistivity ----
rate300 = density * e**2 * rho300 / me
scale = {w: rate300 * boltzmann(300 / theta, wide=w)[0] for w in (False, True)}
lam = scale[False] * hbar / (kB * theta)

# ---- phonon damping gamma = pi*lambda*(kB*Theta/EF)*omega: momentum balance ----
damping = PI * lam * kB * theta / EF
wD = kB * theta / hbar
for T in (20.0, 300.0):
    t = T / theta
    electron_loss = me * scale[False] * boltzmann(t)[2]

    def gain(z):
        w = z * kB * T / hbar
        return (3 * w**2 / wD**3 * (hbar * w / sound)**2 * damping * w
                / (3 * kB * T * 4 * np.sinh(z / 2)**2) * kB * T / hbar)
    phonon_gain = quad(gain, 0, 1 / t, epsabs=0, epsrel=1e-9)[0]
    assert abs(phonon_gain / electron_loss - 1) < 1e-3


# ---- the worked example ----
def sample(T, path, wide=False):
    """Resistivity (ohm m), electronic kappa (W/m/K), L/L0."""
    s = scale[wide]
    tc, th = boltzmann(T / theta, vF / path / s, wide)[:2]
    rho = me * s / (density * e**2 * tc)
    return rho, L0 * T * th / tc / rho, th / tc


def formula_L(T, path):
    g = vF / path / scale[False]
    rc, rh = trial_rates(T / theta)
    return (g + rc) / (g + rh)


def lattice(T, wall):
    t = T / theta
    heat = 9 * density * kB * t**3 * J(4, t)
    inverse = T / (300 * phonon_path300) + (1 / width if wall else 0)
    return heat * sound / inverse / 3, 1 / inverse


print(f"Inputs: Debye temperature {theta:.0f} K, density {density*1e-6:.2e} cm^-3")
print(f"Input phonon resistivity at 300 K: {rho300*1e8:.2f} uohm cm")
print(f"Elastic path: crystal {path_crystal*1e6:.0f} um, line {path_line*1e9:.0f} nm")
print(f"Line width {width*1e9:.0f} nm, phonon path at 300 K {phonon_path300*1e9:.0f} nm")
print(f"L0 = {L0*1e8:.4f} e-8 W ohm/K^2")
print(f"kF = {kF*1e-9:.3f} nm^-1, qD = {qD*1e-9:.3f} nm^-1, a = {a:.4f}")
print(f"EF = {EF/e:.3f} eV, vF = {vF:.3e} m/s, Debye sound speed {sound:.0f} m/s")
print(f"Fitted coupling lambda = {lam:.3f}")
print(f"Elastic control, 300 K: mean angle {elastic_angle:.1f} deg, "
      f"L/L0 = {elastic_L:.5f}")
print(f"Pure metal, low T: power of T in L = {power:.3f}")
print(f"Pure metal, low T: L/L0 over t^2: grid {low_coeff:.3f}, "
      f"formula {low_trial:.3f}")
print(f"Largest heat-time ratio grid/trial: {worst_bound:.3f}")
print(f"Pure metal, t=1/60: L/L0 small-angle {pure[False,1/60]:.5f}, "
      f"wide-angle {pure[True,1/60]:.4f}")
print(f"Pure metal, t=4: 1-L/L0 grid {high_defect:.5f}, law {high_law:.5f}")

for name, path in (("crystal", path_crystal), ("line", path_line)):
    print(f"{name}: T(K) rho(uohm cm) kappa_e(W/m/K) L/L0 grid, L/L0 formula")
    for T in (5, 10, 20, 40, 80, 150, 300):
        rho, kap, L = sample(T, path)
        print(f"  {T:4d} {rho*1e8:9.5f} {kap:9.1f} {L:7.4f} "
              f"{formula_L(T, path):7.4f}")
        if T == 300:
            assert abs(L - formula_L(T, path)) < 0.01

lowest = {}
for name, path in (("crystal", path_crystal), ("line", path_line)):
    best = minimize_scalar(lambda T: sample(T, path)[2], bounds=(6, 120),
                           method="bounded", options={"xatol": 0.2})
    lowest[name] = (best.x, best.fun)
    assert best.fun < sample(5, path)[2] and best.fun < sample(300, path)[2]
    print(f"Minimum, {name}: L/L0 = {best.fun:.4f} at {best.x:.1f} K")
assert lowest["crystal"][1] < lowest["line"][1] < 1

t = 20 / theta
turn = np.degrees(np.arccos(1 - a * t**2 * J(5, t) / J(3, t)))
print(f"20 K: rms energy change {np.sqrt(J(5,t)/J(3,t)):.2f} kBT, "
      f"angle from mean cosine {turn:.1f} deg")
print(f"20 K: terms of F: 1, {3/(2*PI**2*a*t**2):.3f}, "
      f"{-J(7,t)/(2*PI**2*J(5,t)):.3f}; F = {trial_rates(t)[1]/trial_rates(t)[0]:.3f}")

print("Neglected effects: T(K), kappa_lattice(W/m/K), total L/L0, "
      "drag ratio, e-e/heat rate")
for name, path, T in (("crystal", path_crystal, 20), ("line", path_line, 20),
                      ("line", path_line, 40), ("line", path_line, 300)):
    rho, kap, L = sample(T, path)
    klat, lph = lattice(T, name == "line")
    t = T / theta
    omega = np.sqrt(J(5, t) / J(3, t)) * kB * T / hbar
    drag = damping * omega * lph / sound       # loss to electrons / other loss
    heat_rate = density * e**2 * L0 * T / (me * kap)
    ee = PI**2 * (kB * T)**2 / (hbar * EF) / heat_rate
    print(f"  {name:7s} {T:4d} {klat:7.2f} {L*(1+klat/kap):7.4f} "
          f"{drag:7.3f} {ee:9.2e}")

cell = (4 / density)**(1 / 3)                  # fcc lattice constant
gap = np.sqrt(3) * 2 * PI / cell - 2 * kF      # smallest umklapp wave vector
assert gap > 0
print(f"Umklapp onset: phonon energy/kB = {theta*gap/qD:.1f} K")
print(f"Wide-angle comparison, crystal: L/L0 = "
      f"{sample(20, path_crystal, True)[2]:.4f} at 20 K, "
      f"{sample(300, path_crystal, True)[2]:.4f} at 300 K")
print("done: every assertion held")
```

Output:

```
Inputs: Debye temperature 170 K, density 5.90e+22 cm^-3
Input phonon resistivity at 300 K: 2.20 uohm cm
Elastic path: crystal 10 um, line 50 nm
Line width 50 nm, phonon path at 300 K 2 nm
L0 = 2.4430 e-8 W ohm/K^2
kF = 12.044 nm^-1, qD = 15.174 nm^-1, a = 0.7937
EF = 5.526 eV, vF = 1.394e+06 m/s, Debye sound speed 1467 m/s
Fitted coupling lambda = 0.380
Elastic control, 300 K: mean angle 8.6 deg, L/L0 = 1.00002
Pure metal, low T: power of T in L = 1.995
Pure metal, low T: L/L0 over t^2: grid 7.885, formula 5.222
Largest heat-time ratio grid/trial: 1.512
Pure metal, t=1/60: L/L0 small-angle 0.00219, wide-angle 0.5259
Pure metal, t=4: 1-L/L0 grid 0.00977, law 0.00986
crystal: T(K) rho(uohm cm) kappa_e(W/m/K) L/L0 grid, L/L0 formula
     5   0.00840    1111.7  0.7645  0.7337
    10   0.00882     947.9  0.3421  0.2715
    20   0.01935     388.7  0.1539  0.1203
    40   0.12517     209.6  0.2685  0.2675
    80   0.46918     241.2  0.5790  0.5868
   150   1.04923     290.0  0.8304  0.8324
   300   2.20839     315.9  0.9518  0.9520
line: T(K) rho(uohm cm) kappa_e(W/m/K) L/L0 grid, L/L0 formula
     5   1.67724       7.3  0.9982  0.9982
    10   1.67767      14.4  0.9863  0.9861
    20   1.68919      26.7  0.9222  0.9183
    40   1.80074      45.2  0.8333  0.8303
    80   2.14361      78.8  0.8637  0.8644
   150   2.71966     125.0  0.9274  0.9278
   300   3.87743     183.7  0.9720  0.9721
Minimum, crystal: L/L0 = 0.1539 at 20.2 K
Minimum, line: L/L0 = 0.8298 at 46.4 K
20 K: rms energy change 3.89 kBT, angle from mean cosine 33.5 deg
20 K: terms of F: 1, 13.835, -1.493; F = 13.342
Neglected effects: T(K), kappa_lattice(W/m/K), total L/L0, drag ratio, e-e/heat rate
  crystal   20    4.24  0.1556   0.660  3.86e-03
  line      20    2.65  1.0138   0.412  2.65e-04
  line      40    6.43  0.9518   0.347  8.97e-04
  line     300    2.26  0.9839   0.065  2.73e-02
Umklapp onset: phonon energy/kB = 29.2 K
Wide-angle comparison, crystal: L/L0 = 0.5904 at 20 K, 0.9841 at 300 K
done: every assertion held
```
